# Weibull Slopes from Scheduled Readouts: Interval Probabilities against Assigned Failure Times

One hundred silicon capacitors with a 5 nm SiO2 layer are held at 9 MV/cm and 398 K until their oxides break down. Nobody watches them continuously. They are tested every 12 h up to 60 h, and a capacitor found broken at 36 h may have failed at any moment after the 24 h readout. The counts are

| readout (h) | 12 | 24 | 36 | 48 | 60 | surviving |
|---|---|---|---|---|---|---|
| devices | 7 | 16 | 28 | 29 | 13 | 7 |

The lifetime is to be described by the Weibull survival probability

$$S(t)=e^{-(t/\eta)^\beta},$$

with slope $\beta$ and scale $\eta$, the time by which 63% have failed. The counts above were simulated with $\beta=2.5$ and $\eta=40$ h, so the answer is known. Devices are taken as identical and independent, breakdown as permanent, and every breakdown as seen at the next readout.

## Two readouts by hand

Suppose that only the readouts at 24 h and 48 h had been made. Then $7+16=23$ devices fail in the first interval, $28+29=57$ in the second, and 20 survive. The probabilities of these three outcomes are

$$p_1=1-S(24),\qquad p_2=S(24)-S(48),\qquad p_3=S(48),$$

and the log-likelihood is $23\ln p_1+57\ln p_2+20\ln p_3$, apart from a constant.

Let $f_j$ be the observed fractions. Since $\ln y\le y-1$,

$$\sum_j f_j\ln\frac{p_j}{f_j}\le\sum_j(p_j-f_j)=0,$$

with equality when $p_j=f_j$. The best probabilities are therefore the observed fractions, provided that a Weibull law can produce them. Here it can, because two parameters fit two survival values, $S(24)=0.77$ and $S(48)=0.20$. Taking $-\ln S=(t/\eta)^\beta$ at both times and dividing removes $\eta$:

$$2^\beta=\frac{-\ln0.20}{-\ln0.77}=\frac{1.609}{0.2614}=6.16,\qquad \beta=\frac{\ln6.16}{\ln2}=2.62.$$

Then $\eta=48/1.609^{1/2.62}=40.0$ h.

Now treat the readouts as exact failure times: 23 failures at 24 h, 57 at 48 h, and 20 devices alive at 48 h. An exact failure contributes the logarithm of the density $-dS/dt$,

$$\ln\beta+(\beta-1)\ln t-\beta\ln\eta-(t/\eta)^\beta,$$

and a survivor contributes $-(t/\eta)^\beta$ at the stop. Let $d$ be the number of failures. Setting the derivative with respect to $\ln\eta$ to zero gives

$$-\beta d+\beta\sum_{\rm all}(t/\eta)^\beta=0,\qquad \eta^\beta=\frac1d\sum_{\rm all}t^\beta .$$

The derivative with respect to $\beta$ gives

$$\frac d\beta+\sum_{\rm fail}\ln t-d\ln\eta-\sum_{\rm all}(t/\eta)^\beta(\ln t-\ln\eta)=0.$$

By the first condition the two terms in $\ln\eta$ cancel. Dividing by $d$, and writing $\beta'$ for the slope obtained from assigned times,

$$\frac1{\beta'}=\frac{\sum_{\rm all}t^{\beta'}\ln t}{\sum_{\rm all}t^{\beta'}}-\langle\ln t\rangle_{\rm fail}. \tag{1}$$

A change of time unit cancels between the two terms. The first term rises with $\beta'$, since its derivative is a weighted variance of $\ln t$, while $1/\beta'$ falls. There is one root unless all failures are listed at the latest time present in the sums, where the right side is zero.

Measure time in units of 48 h and put $q=2^{-\beta'}$. The 23 early failures have $\ln t=-\ln2$; the other 77 devices have $\ln t=0$. Equation (1) becomes

$$\frac1{\beta'}=\ln2\left[\frac{23}{80}-\frac{23q}{77+23q}\right].$$

At $\beta'=5.17$, $q=0.0278$ and the right side is $0.6931(0.2875-0.0082)=0.1936$, whose reciprocal is 5.17 to three figures. The same counts give a slope of 2.62 or 5.17, depending on what they are taken to mean.

## Any number of readouts

Let the readouts be $\tau_1<\dots<\tau_m$, with $\tau_0=0$, let $d_j$ failures be found at $\tau_j$, and let $s$ devices survive. Then

$$\ln L=\sum_{j=1}^m d_j\ln[S(\tau_{j-1})-S(\tau_j)]+s\ln S(\tau_m).$$

With more than two readouts the fractions cannot usually all be matched, and a numerical maximum is needed. Choose variables in which the exponent is linear:

$$u_j=a+\beta x_j,\quad x_j=\ln(\tau_j/\tau_m),\quad S(\tau_j)=\exp(-e^{u_j}),\quad \eta=\tau_me^{-a/\beta}.$$

For one interval let $A=e^{u_{j-1}}$, $B=e^{u_j}$ and $D=B-A$. Its contribution per failure is

$$\ell=\ln(e^{-A}-e^{-B})=-A+\ln(1-e^{-D}).$$

Define $r=1/(e^D-1)$, which is the derivative of $\ln(1-e^{-D})$. Because $D$ falls with $A$ and rises with $B$,

$$\frac{\partial\ell}{\partial u_{j-1}}=-A(1+r),\qquad \frac{\partial\ell}{\partial u_j}=Br.$$

Also $dr/dD=-e^Dr^2=-r(1+r)$. Differentiating again gives

$$\ell_{11}=-A(1+r)(1+Ar),\quad \ell_{12}=ABr(1+r),\quad \ell_{22}=Br[1-B(1+r)],$$

where index 1 means $u_{j-1}$ and index 2 means $u_j$. The determinant is

$$\begin{aligned}\ell_{11}\ell_{22}-\ell_{12}^2&=ABr(1+r)\{(1+Ar)[B(1+r)-1]-ABr(1+r)\}\\&=ABr(1+r)\{B(1+r)-1-Ar\}\\&=ABr(1+r)\{B-1+rD\}.\end{aligned}$$

Since $B\ge D$, the last brace is at least $D(1+r)-1=D/(1-e^{-D})-1$, which is positive because $1-e^{-D}<D$. With $\ell_{11}<0$, each interior interval is strictly concave in $(u_{j-1},u_j)$, and hence in $(a,\beta)$, because the two pairs are related by an invertible linear map. In the first interval $A=0$, and $\ell_{22}<0$ by the same inequality. A survivor contributes $-e^{u_m}$, also concave. There is thus at most one maximum once an interior interval contains a failure.

**When a maximum exists.** Count the survivors as a last cell, from $\tau_m$ to infinity; interior cells are those between the first and the last. Suppose one is filled, and move along a straight line in $(a,\beta)$, so that each $u_j$ changes at a rate $v_j$ linear in $x_j$. The probability of the filled interior cell tends to zero unless $v_{j-1}\le0\le v_j$. This forces $v$ to increase with $x$ and to vanish at a point of that cell, ends included. The first cell and the survivors impose the same condition. The likelihood can avoid falling forever only if one point belongs to all filled cells, which means one filled cell or two neighbours. Then $\beta$ runs to infinity. Otherwise $\ln L\to-\infty$ in every direction, and also at $\beta\to0$, where the interior cell becomes empty, so a finite maximum exists. If no interior cell is filled there is no unique finite answer: failures in the first interval and survivors, with empty cells between, drive $\beta$ to zero.

**The algorithm.**

1. Check that an interior cell is filled and that the filled cells do not fit within two neighbours.
2. Start from $\beta=1$, with $a=\ln[-\ln(s/n)]$, where $n$ is the number of devices and $s/n$ is kept between 0.01 and 0.99.
3. Form the gradient $g$ and second-derivative matrix $H$ in $(a,\beta)$ by the chain rule, $\partial u_j/\partial(a,\beta)=(1,x_j)$, adding $-s\,e^{u_m}$ and its derivatives for the survivors.
4. Step by $-H^{-1}g$. Halve the step until $\beta>0$ and $\ln L$ has risen by a small fixed fraction of the linear prediction. Repeat until the predicted gain is negligible.
5. For large samples, the covariance of $(a,\beta)$ is approximately $-H^{-1}$. The error of $\eta$ follows from $d\eta=\eta(-da/\beta+a\,d\beta/\beta^2)$.

For the full table the slope goes through 1.000, 1.591, 2.153, 2.405, 2.436 and stays there. The fit is $\beta=2.44\pm0.22$ and $\eta=40.3\pm1.8$ h. Assigned times give 3.05 and 46.1 h. The actual simulated failure times of the same devices, with observation stopped at 60 h, give 2.41 and 40.3 h. In this sample, grouping moved the slope by about a tenth of its standard error.

## The bias that more devices do not remove

For many devices the observed fractions tend to the true cell probabilities. The inequality used for three cells then shows that the interval likelihood is largest at those probabilities, and two or more survival values determine $\beta$ and $\eta$. The interval fit is consistent. The assigned-time fit tends instead to the root of (1) with counts replaced by probabilities. Three regimes can be worked out.

### Few failures before the stop

When nearly all devices survive, the first term of (1) tends to $\ln\tau_m$, and $1/\beta'$ is the mean of $\ln(\tau_m/\tau_j)$ over the failures. For small failure probabilities $1-S\approx(t/\eta)^\beta$. A failure then belongs to interval $j$ with probability $G_j-G_{j-1}$, where $G_j=(\tau_j/\tau_m)^\beta$. Write $\ln(\tau_m/\tau_j)$ as the sum of $\ln(\tau_{i+1}/\tau_i)$ from $i=j$ to $m-1$ and exchange the sums:

$$\frac1{\beta'}=\sum_{i=1}^{m-1}\left(\frac{\tau_i}{\tau_m}\right)^\beta\ln\frac{\tau_{i+1}}{\tau_i}. \tag{2}$$

The correct value is $1/\beta=\int_{-\infty}^0e^{\beta y}dy$, with $y=\ln(t/\tau_m)$. Equation (2) replaces the rising integrand by its value at the left end of each step and omits everything below $\tau_1$. It is too small, so in this regime every schedule overstates the slope. On a long ladder with $\tau_{i+1}=e^h\tau_i$ the sum is geometric,

$$\frac1{\beta'}=h\sum_{k=1}^\infty e^{-k\beta h}=\frac h{e^{\beta h}-1}.$$

Doubling the time at each readout, $h=\ln2$, turns 2.5 into 6.72.

### Geometric readouts, all devices failed

Let $X=\ln t$ have density $g$. The probability assigned to a rung at $x$ is

$$\int_{x-h}^x g(y)\,dy=\int_0^h g(x-v)\,dv.$$

This is $h$ times the density of $X+V$ at $x$, with $V$ independent of $X$ and uniform on $(0,h)$. Averages over the rungs are therefore sums of step $h$ for averages over $X+V$. Replacing sums by integrals is an approximation, and what it drops depends on where the rungs lie.

Let $K(\theta)=\ln\langle e^{\theta(X+V)}\rangle$. Without survivors, (1) reads $1/\beta'=K'(\beta')-K'(0)$. Since $w=(t/\eta)^\beta$ is exponentially distributed with mean 1, $\langle t^\theta\rangle=\eta^\theta\Gamma(1+\theta/\beta)$, and

$$K'(\theta)=\ln\eta+\frac{\psi(1+\theta/\beta)}\beta+\frac h{1-e^{-\theta h}}-\frac1\theta,$$

where $\psi=\Gamma'/\Gamma$. The last two terms are the derivative of $\ln[(e^{\theta h}-1)/(\theta h)]$ and tend to $h/2$ at $\theta=0$. With $\rho=\beta'/\beta$ and $\psi(1)=-\gamma$, multiplication by $\beta'$ gives

$$1=\rho[\psi(1+\rho)+\gamma]+\beta'\left[\frac h{1-e^{-\beta'h}}-\frac1{\beta'}-\frac h2\right].$$

For small $h$ the last bracket is $\beta'h^2/12$. Put $\rho=1+\epsilon$ and use $\psi(2)=1-\gamma$, $\psi'(2)=\pi^2/6-1$. The first term is $1+\epsilon\pi^2/6$, so

$$\frac{\beta'-\beta}\beta\approx-\frac{\beta^2h^2}{2\pi^2}.$$

The mean shift $h/2$ rescales all times and leaves the slope alone; the spread of the shift flattens it. For $h=\ln2$ the estimate is $-15\%$. The full equation gives $\beta'=2.21$, while direct sums range from 2.13 to 2.29 as the rungs are moved. When $\beta h$ is large the position of the rungs decides even the sign: for $\beta=6$ and doubling, the assigned slope ranges from about 2.9 to 8.7.

### Equal steps, all devices failed

For a small step $\Delta$, the assigned time exceeds the true one by $\Delta/2$ on average. Put $z=t/\eta$, $\varepsilon=\Delta/(2\eta)$ and $\sigma=1/\beta$, so $z=w^\sigma$. Define

$$R(b)=\frac{\langle z^b\ln z\rangle}{\langle z^b\rangle}-\langle\ln z\rangle-\frac1b.$$

For true times $R(\beta)=0$, and from $K'$ without the shift, $R'(\beta)=[\psi'(2)+1]/\beta^2=\pi^2/(6\beta^2)$. To first order in $\varepsilon$ the averages at $b=\beta$ change by

$$\begin{aligned}\delta\langle z^\beta\ln z\rangle&=\varepsilon\langle w^{1-\sigma}(\ln w+1)\rangle=\varepsilon[\Gamma'(2-\sigma)+\Gamma(2-\sigma)],\\ \delta\langle z^\beta\rangle&=\varepsilon\beta\,\Gamma(2-\sigma),\qquad \delta\langle\ln z\rangle=\varepsilon\,\Gamma(1-\sigma).\end{aligned}$$

Since $\langle z^\beta\rangle=1$ and $\langle z^\beta\ln z\rangle=\psi(2)/\beta$,

$$\delta R=\varepsilon[\Gamma'(2-\sigma)+\Gamma(2-\sigma)-\psi(2)\Gamma(2-\sigma)-\Gamma(1-\sigma)].$$

Use $\Gamma(1-\sigma)=\Gamma(2-\sigma)/(1-\sigma)$ and $1-1/(1-\sigma)=-1/(\beta-1)$. The slope shift $-\delta R/R'(\beta)$, divided by $\beta$, is

$$\frac{\beta'-\beta}\beta\approx\frac{6\beta}{\pi^2}\frac\Delta{2\eta}\,\Gamma(2-\sigma)\left[\frac1{\beta-1}+\psi(2)-\psi(2-\sigma)\right].$$

It is positive, because $\psi$ increases: the same delay is a larger fraction of an early lifetime, so early failures move closer to the rest on a logarithmic scale. The expansion needs $\beta>1$, since otherwise $\langle1/t\rangle$ diverges, and near $\beta=1$ it is approached slowly: for $\beta=1.2$ it gives $1.95\,\Delta/\eta$, while the bias at $\Delta/\eta=0.01$ is only $1.29\,\Delta/\eta$. For $\beta=2.5$ it gives $0.654\,\Delta/\eta$, or $0.654\times12/40=20\%$ for 12 h steps. At so large a step the first-order value is too high: the full sums in (1) give 15%.

## Reading the numbers

With $\beta=2.5$ and $\eta=40$ h held fixed, the large-sample limits of the assigned-time fit are:

| schedule | failed by stop | slope | bias |
|---|---|---|---|
| A: every 12 h to 60 h | 94% | 3.10 | +24% |
| B: doubling, 3 to 96 h | 100% | 2.15 | −14% |
| C: doubling, 6 to 48 h | 79% | 3.99 | +59% |
| D: every 4 h to 20 h | 16% | 3.73 | +49% |

B and C use the same ratio, yet their errors have opposite signs; the difference comes almost entirely from the readout at 96 h, which C lacks. For D, equation (2) gives 3.83, close to the limit. For C it gives 6.76, far off, because most devices have failed.

For schedule A the bias of 0.60 is 2.7 times the interval fit's standard error of 0.22 at 100 devices. In 400 simulated experiments per schedule, the interval slope averaged 2.54 for A and 2.65 for D. The latter excess is a small-sample bias of the interval fit itself, with about 16 failures per experiment, and is small beside the scatter of 0.72.

The slope matters most in extrapolation. The time to 0.1% failures is $\eta(-\ln0.999)^{1/\beta}$, truly 2.52 h. The sample gives 2.36 h from intervals and 4.80 h from assigned times, almost twice the truth. Schedule B gives 2.35 h in the large-sample limit despite its wrong parameters: its scale of 58 h is too long and its slope too flat, and the two errors nearly cancel at this percentile.

## Beside a real oxide

The slope and scale are assumed values, not measurements on a particular oxide; in percolation models of breakdown, thinner oxides have smaller slopes. A zero-temperature Fowler–Nordheim tunnelling estimate, with a 3.1 eV barrier, an oxide effective mass of 0.42 electron masses and a free-electron cathode with a deep filled band, gives $2.1\times10^{-4}$ A/cm², hence 30 C/cm² in 40 h if the current stays constant. The thermal spread of electron energies at 398 K raises this current by about 40% if the filled states of the cathode reach at least 0.5 eV below its Fermi level, as this estimate assumes. Shallower filled states supply fewer electrons: for depths of 0.2 and 0.1 eV the current at 398 K is about 1.2 and 0.8 times the value above, although heating then raises it by a larger factor over its own zero-temperature value. Real devices are not identical. If lifetime changes by one decade per MV/cm (less than the tunnelling current itself, which changes by about 1.35 decades per MV/cm at this field), a 1% thickness spread at fixed voltage spreads $\ln\eta$ by $\ln10\times9\times0.01=0.21$ and lowers the interval slope under schedule A by 10%. With an activation energy of 0.7 eV, a 1 K temperature spread lowers it by 0.8%. A 2% defective population with a mean life of 10 h lowers it by 4%, and counting a 0.5 h pause without stress after each readout as stress lowers it by 1.6%. If every interval, including the first, contained the same pause, all times would scale equally and the slope would not change. Missing 5% of breakdowns at each readout raises it by 0.2%. A small change of slope does not make an extrapolation safe: the defective devices bring the true time to 0.1% failures down to 0.50 h, while the interval fit predicts 2.2 h. A sheet of $3\times10^{11}$ trapped charges per cm² at mid-oxide changes the field by 0.07 MV/cm, which corresponds to a factor of 1.17 in $\eta$; charge that builds up during stress would also alter the time law, which is not modelled here. These input sizes are assumptions. Interval probabilities remove the error of the readout times, but not these. Most of these figures are in the numerical output below.

## Values computed for the example and the checks

```
Oxide 5.0 nm, field 9.0 MV/cm, 398 K, oxide voltage 4.50 V
True slope 2.5, true scale 40.0 h, devices 100
Sample, schedule A readouts (h): [12, 24, 36, 48, 60]
Failures found per readout, then survivors: [7, 16, 28, 29, 13, 7]
Newton path of slope: 1.00000 1.59135 2.15325 2.40526 2.43588 2.43626 2.43626
Interval fit: slope 2.436 +- 0.222, scale 40.28 +- 1.80 h
Assigned-time fit: slope 3.052, scale 46.10 h
Exact-time fit of same devices: slope 2.413, scale 40.31 h
Time to 0.1% failures (h): true 2.52, interval 2.36, assigned 4.80
Large-sample limit of the assigned-time fit:
 A every 12 h to 60 h: failed by stop 93.6 %, slope 3.105 (+24.2 %), scale 45.87 h
   0.1% time 4.96 h; interval-fit standard error of slope, 100 devices: 0.223
 B doubling 3 to 96 h: failed by stop 100.0 %, slope 2.153 (-13.9 %), scale 58.21 h
   0.1% time 2.35 h; interval-fit standard error of slope, 100 devices: 0.250
 C doubling 6 to 48 h: failed by stop 79.3 %, slope 3.987 (+59.5 %), scale 47.63 h
   0.1% time 8.42 h; interval-fit standard error of slope, 100 devices: 0.257
 D every 4 h to 20 h: failed by stop 16.2 %, slope 3.734 (+49.4 %), scale 31.93 h
   0.1% time 5.02 h; interval-fit standard error of slope, 100 devices: 0.631
Simulated experiments, mean slope (standard deviation):
 A every 12 h to 60 h: interval 2.541 (0.245), assigned 3.148 (0.267), runs 400
 B doubling 3 to 96 h: interval 2.565 (0.270), assigned 2.182 (0.133), runs 400
 C doubling 6 to 48 h: interval 2.547 (0.261), assigned 4.150 (0.753), runs 400
 D every 4 h to 20 h: interval 2.652 (0.722), assigned 4.109 (1.416), runs 400
Simulated runs without a finite maximum: 0
Equal steps, all failed: relative bias = 0.6541 * step/scale
 at 12 h steps this first-order value is +19.6 %
Doubling ladder, all failed: slope 2.205 from uniform shift, 2.134 to 2.291 over ladder phases
 second-order estimate -15.2 %
Few-failure slope: schedule C 6.756, schedule D 3.826
 endless doubling ladder 6.718
Neglected effects, change of interval-fit slope, schedule A:
 assumed acceleration 1.0 decade per MV/cm, activation energy 0.7 eV
 thickness spread 1 % (ln-scale spread 0.207): -10.0 %
 temperature spread 1 K (ln-scale spread 0.051): -0.8 %
 2 % defective devices, exponential with mean 10 h: -3.7 %
 5 % of breakdowns missed at each readout: +0.2 %
 0.5 h unstressed per readout counted as stress: -1.6 %
Tunnelling, barrier 3.1 eV, mass 0.42 m_e: 2.10e-04 A/cm2, 30.2 C/cm2 by the scale time
Trapped sheet 3e+11 /cm2 at mid-oxide: field change 0.070 MV/cm, scale factor 1.174
```
